# Converting a semilocal silicon core potential into s, p and d channels: verification in Python

```python
# Result under test (hartree atomic units). A semilocal core potential tabulated as a local
# block U_loc and difference blocks dV_l (l < L), each a sum of c r^(n-2) exp(-a r^2), acts on
# angular momentum l as V_l(r) = -Zeff/r + U_loc(r) + dV_l(r), with dV_l = 0 for l >= L and
# Zeff = Z - Ncore. Levels of -u''/2 + [l(l+1)/(2r^2) + V_l]u = e u on a radial grid must match
# PySCF, which uses 3D Gaussian integrals with projectors and never forms V_l.
# System: Si with the neon-core ccECP; Si3+ (one electron) and neutral Si (spherical LDA).
import numpy as np, sympy as sp
from math import gamma, factorial, pi
from scipy.linalg import eigh_tridiagonal, eigh
from scipy.integrate import quad, cumulative_trapezoid
from scipy.special import eval_legendre
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]

Z = gto.charge('Si')
ncore, raw = gto.basis.load_ecp('ccecp', 'Si')
zeff = Z - ncore
blocks = {l: [(n, t[0], t[1]) for n, ts in enumerate(by_n) for t in ts] for l, by_n in raw}
assert sorted(blocks) == [-1, 0, 1]

def block(l, r, shift=2):
    return sum(c * r**(n - shift) * np.exp(-a * r * r) for n, a, c in blocks.get(l, [])) + 0 * r
def channel(l, r):
    return -zeff / r + block(-1, r) + block(l, r)

print(f"Z = {Z}, Ncore = {ncore}, Zeff = {zeff}, local channel L = {max(blocks)+1}, 1 Ha = {EV:.4f} eV")
print("block n a[bohr^-2] c[Ha bohr^(2-n)] term at r=1 bohr [Ha]")
for l, name in ((-1, 'loc'), (0, 's-d'), (1, 'p-d')):
    for n, a, c in blocks[l]:
        print(f"{name} {n} {a:.6f} {c:.6f} {c*np.exp(-a):.6f}")
print("r[bohr] -Zeff/r U_loc dV_s dV_p V_s V_p V_d [Ha]")
for r in (0.25, 0.5, 1.0, 1.5, 2.0, 3.0):
    print(f"{r:.2f} {-zeff/r:.5f} {block(-1,r):.5f} {block(0,r):.5f} {block(1,r):.5f} "
          f"{channel(0,r):.5f} {channel(1,r):.5f} {channel(2,r):.5f}")

# origin: coefficient sums against a symbolic series; tail: r V -> -Zeff
x = sp.symbols('x', positive=True)
rr = np.arange(0.01, 10, 0.001)
for l in (0, 1, 2):
    terms = blocks[-1] + blocks.get(l, [])
    expr = -zeff + sum(sp.Rational(str(c)) * x**(n - 1) * sp.exp(-sp.Rational(str(a)) * x**2)
                       for n, a, c in terms)
    ser = sp.expand(sp.series(expr, x, 0, 3).removeO())
    pole = -zeff + sum(c for n, a, c in terms if n == 1)
    v0 = sum(c for n, a, c in terms if n == 2)
    slope = sum(c for n, a, c in terms if n == 3) - sum(c * a for n, a, c in terms if n == 1)
    for k, val in enumerate((pole, v0, slope)):
        assert abs(float(ser.coeff(x, k)) - val) < 1e-9
    assert abs(pole) < 1e-6 and abs(slope) < 1e-5
    assert abs(channel(l, 1e-4) - v0) < 1e-2 and abs(6.0 * channel(l, 6.0) + zeff) < 1e-12
    reach = rr[np.abs(channel(l, rr) + zeff / rr) > 1e-4].max()
    print(f"l={l}: 1/r coef {abs(pole):.1e} Ha bohr, V(0) {v0:.5f} Ha, slope {abs(slope):.1e} Ha/bohr,"
          f" Coulombic to 1e-4 Ha beyond {reach:.2f} bohr")

# projector kernel (2l+1)P_l(cos gamma)/(4 pi) on a mixture of s, p, d, f harmonics
ct, wt = np.polynomial.legendre.leggauss(8)
ph = 2 * pi * np.arange(12) / 12
st = np.sqrt(1 - ct**2)
pts = np.array([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)), np.outer(ct, np.ones(12))])
wang = np.outer(wt, np.ones(12)) * 2 * pi / 12
parts = lambda p: [1 + 0 * p[0], 0.7 * p[2] - 0.3 * p[0], 0.5 * p[0] * p[1], 2 * p[0] * p[1] * p[2]]
d0 = np.array([0.36, 0.48, 0.8])
cosg = np.tensordot(d0, pts, 1)
proj = [(2*l+1)/(4*pi) * np.sum(wang * eval_legendre(l, cosg) * sum(parts(pts))) for l in range(4)]
perr = max(abs(proj[l] - parts(d0)[l]) for l in range(4))
assert perr < 1e-12
print(f"projector kernel, largest error {perr:.1e}")

# Gaussian road
def make_mol(lmax, exps, charge, spin):
    m = gto.M(atom='Si 0 0 0', basis={'Si': [[l, [a, 1.0]] for l in range(lmax + 1) for a in exps]},
              ecp={'Si': 'ccecp'}, charge=charge, spin=spin, verbose=0)
    lab = [(m.bas_angular(i), k, m.bas_exp(i)[0]) for i in range(m.nbas)
           for k in range(2 * m.bas_angular(i) + 1)]
    return m, np.array(lab)
exps = [0.004 * 1.6**k for k in range(24)]
mol, lab = make_mol(3, exps, 3, 1)
assert mol.atom_charge(0) == zeff and mol.nelectron == 1
S, T = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
Vm = scf.hf.get_hcore(mol) - T
same = (lab[:, None, 0] == lab[None, :, 0]) & (lab[:, None, 1] == lab[None, :, 1])
off = np.abs(Vm[~same]).max()
assert off < 1e-7
norm = lambda l, a: (2 * (2 * a)**(l + 1.5) / gamma(l + 1.5))**0.5
merr, gauss = 0, {}
for l in range(4):
    idx = np.where((lab[:, 0] == l) & (lab[:, 1] == 0))[0]
    for k in range(1, 2 * l + 1):
        jdx = np.where((lab[:, 0] == l) & (lab[:, 1] == k))[0]
        assert np.abs(Vm[np.ix_(idx, idx)] - Vm[np.ix_(jdx, jdx)]).max() < 1e-7
    for i, j in ((8, 11), (12, 12), (13, 16)):
        a, b = lab[idx[i], 2], lab[idx[j], 2]
        f = lambda r: r**(2 * l + 2) * np.exp(-(a + b) * r * r) * channel(l, r)
        val = norm(l, a) * norm(l, b) * quad(f, 1e-9, 12, points=[0.5, 1, 2], epsabs=1e-13)[0]
        merr = max(merr, abs(val - Vm[idx[i], idx[j]]))
    gauss[l] = eigh((T + Vm)[np.ix_(idx, idx)], S[np.ix_(idx, idx)], eigvals_only=True)[:2]
assert merr < 1e-7
print(f"ion basis: {len(exps)} exponents per l, {exps[0]:.3f}*1.6^k, largest {exps[-1]:.1f} bohr^-2")
print(f"largest element between different (l,m) {off:.1e} Ha; radial vs 3D element {merr:.1e} Ha")

# grid road
def solve(l, v, h, count):
    r = h * np.arange(1, len(v) + 1)
    e, u = eigh_tridiagonal(1 / h**2 + l * (l + 1) / (2 * r * r) + v,
                            np.full(len(v) - 1, -0.5 / h**2), select='i', select_range=(0, count - 1))
    return e, u / np.sqrt(h)
def levels(l, vf, h, rmax=40.0, count=2):
    return solve(l, vf(h * np.arange(1, int(round(rmax / h)))), h, count)
def extrap(l, vf, h=0.01):
    return (4 * levels(l, vf, h / 2)[0] - levels(l, vf, h)[0]) / 3
herr = max(abs(extrap(l, lambda r: -zeff / r)[k] + zeff**2 / (2 * (l + 1 + k)**2))
           for l in range(4) for k in range(2))
assert herr < 1e-5
e3 = [levels(0, lambda r: channel(0, r), h)[0][0] for h in (0.02, 0.01, 0.005)]
ratio = (e3[0] - e3[1]) / (e3[1] - e3[2])
assert abs(ratio - 4) < 0.05
print(f"solver: hydrogenic error {herr:.1e} Ha; 3s step ratio (h=0.02,0.01,0.005 bohr) {ratio:.4f}")
print("Si3+, R=40 bohr: h=0.01, h=0.005, extrapolated, Gaussian, difference [Ha]; level [eV]")
names = {0: ('3s', '4s'), 1: ('3p', '4p'), 2: ('3d', '4d'), 3: ('4f', '5f')}
grid = {}
for l in range(4):
    vf = lambda r: channel(l, r)
    (e1, _), (e2, u) = levels(l, vf, 0.01), levels(l, vf, 0.005)
    grid[l] = (4 * e2 - e1) / 3
    for k in range(2):
        big = u[np.abs(u[:, k]) > 1e-6, k]
        assert np.sum(big[1:] * big[:-1] < 0) == k
        diff = gauss[l][k] - grid[l][k]
        assert -1e-6 < diff < 2e-5
        print(f"{names[l][k]} {e1[k]:.6f} {e2[k]:.6f} {grid[l][k]:.6f} {gauss[l][k]:.6f}"
              f" {diff:.1e} {grid[l][k]*EV:.3f}")

# 4f: U_loc as a perturbation of the hydrogenic level, u0^2 = kap^9 r^8 exp(-kap r)/8!
# first = int u0^2 U_loc, second = -2 int F^2/u0^2 with F(r) = int_0^r u0^2 (U_loc - first)
kap = 2 * zeff / 4
u0sq = lambda r: kap**9 / factorial(8) * r**8 * np.exp(-kap * r)
first = quad(lambda r: u0sq(r) * block(-1, r), 1e-9, 10, points=[0.5, 1, 2], epsabs=1e-14)[0]
rp = 1e-3 * np.arange(1, 15001)
F = cumulative_trapezoid(u0sq(rp) * (block(-1, rp) - first), rp, initial=0.0)
second = -2 * cumulative_trapezoid(F**2 / u0sq(rp), rp)[-1]
lam = 0.25
em, ez, epl = (extrap(3, lambda r: -zeff / r + s * block(-1, r))[0] for s in (-lam, 0.0, lam))
first_fd, second_fd = (epl - em) / (2 * lam), (epl - 2 * ez + em) / (2 * lam**2)
actual = grid[3][0] + zeff**2 / 32
assert abs(first_fd - first) < 2e-3 * abs(first)
assert abs(second_fd - second) < 1e-2 * abs(second)
assert actual < first < 0
assert abs(actual - first - second) < 0.02 * abs(first)
print(f"hydrogenic 3d {-zeff**2/18:.6f} Ha, 4f {-zeff**2/32:.6f} Ha")
print(f"4f first order {first:.4e} Ha, from coupling derivative (step {lam}) {first_fd:.4e} Ha")
print(f"4f second order {second:.4e} Ha, from coupling derivative {second_fd:.4e} Ha")
print(f"4f shift: first+second {first+second:.4e} Ha, grid {actual:.4e} Ha, second/first {second/first:.3f}")
print(f"3s to 3p gap {grid[1][0]-grid[0][0]:.6f} Ha = {(grid[1][0]-grid[0][0])*EV:.3f} eV")

wrong = {'no -Zeff/r': lambda r: block(-1, r) + block(0, r),
         'Z for Zeff': lambda r: -Z / r + block(-1, r) + block(0, r),
         'no U_loc': lambda r: -zeff / r + block(0, r),
         'r^n for r^(n-2)': lambda r: -zeff / r + block(-1, r, 0) + block(0, r, 0),
         'no dV_s': lambda r: -zeff / r + block(-1, r)}
bad = {k: extrap(0, f)[0] for k, f in wrong.items()}
for k, e in bad.items():
    assert abs(e - gauss[0][0]) > 1e-3
    print(f"wrong ({k}): lowest s {e:.4f} Ha, error {e-gauss[0][0]:+.4f} Ha")
assert bad['no -Zeff/r'] > 0 and bad['no dV_s'] < gauss[0][0] - 0.5

# neutral atom, spherical 3s2 3p2, LDA
def lda_grid(h, rmax=30.0):
    r = h * np.arange(1, int(round(rmax / h)))
    vscr = 3 * (1 - np.exp(-r)) / r
    for it in range(600):
        es, us = solve(0, channel(0, r) + vscr, h, 1)
        ep, up = solve(1, channel(1, r) + vscr, h, 1)
        n = 2 * us[:, 0]**2 + 2 * up[:, 0]**2
        inner = cumulative_trapezoid(np.concatenate(([0.0], n)), dx=h)
        outer = cumulative_trapezoid(np.concatenate(([0.0], (n / r)[::-1])), dx=h)[::-1]
        vh = inner / r + outer
        exc, vxc = libxc.eval_xc('lda,vwn', n / (4 * pi * r * r), spin=0, deriv=1)[:2]
        exc, vx = np.ravel(exc), np.ravel(vxc[0])
        if h * np.sum(n * np.abs(vh + vx - vscr)) < 1e-9:
            eh, dxc = 0.5 * h * np.sum(n * vh), h * np.sum(n * (exc - vx))
            return np.array([es[0], ep[0], 2 * es[0] + 2 * ep[0] - eh + dxc, eh, dxc])
        vscr = vscr + 0.3 * (vh + vx - vscr)
    raise RuntimeError('grid SCF did not converge')
res = (4 * lda_grid(0.01) - lda_grid(0.02)) / 3

exps2 = [0.01 * 1.6**k for k in range(20)]
atom, lab2 = make_mol(1, exps2, 0, 0)
s_ao = lab2[:, 0] == 0
def split(c):
    is_s = np.linalg.norm(c[s_ao], axis=0) > np.linalg.norm(c[~s_ao], axis=0)
    return np.where(is_s)[0], np.where(~is_s)[0]
def spherical_occ(mo_energy=None, mo_coeff=None):
    si, pj = split(mo_coeff)
    occ = np.zeros(len(mo_energy))
    occ[si[np.argsort(mo_energy[si])[:1]]] = 2.0
    occ[pj[np.argsort(mo_energy[pj])[:3]]] = 2.0 / 3
    return occ
mf = dft.RKS(atom)
mf.xc, mf.chkfile, mf.get_occ = 'lda,vwn', None, spherical_occ
mf.grids.atom_grid, mf.grids.prune = (200, 50), None
mf.small_rho_cutoff = 0.0   # keep tail points: the starting density is too compact to prune with
mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-9, 1e-6, 150
e0, c0 = eigh(mf.get_hcore(), mf.get_ovlp())
mf.kernel(dm0=(c0 * spherical_occ(e0, c0)) @ c0.T)
assert mf.converged
si, pj = split(mf.mo_coeff)
ep3 = np.sort(mf.mo_energy[pj])[:3]
assert np.ptp(ep3) < 1e-6
ref = (mf.mo_energy[si].min(), ep3.mean(), mf.e_tot)
print(f"neutral Si LDA: h=0.02,0.01 bohr, R=30 bohr; basis s,p {len(exps2)} exponents {exps2[0]:.2f}*1.6^k")
print("quantity: grid, Gaussian, difference [Ha]; grid [eV]")
for name, g, p in zip(('3s', '3p', 'E_total'), res, ref):
    assert abs(g - p) < 2e-5
    print(f"{name} {g:.6f} {p:.6f} {p-g:.1e} {g*EV:.3f}")
print(f"Hartree energy {res[3]:.6f} Ha, integral n(exc - vxc) {res[4]:.6f} Ha")
print("all assertions hold")
```

Running it gives:

```
Z = 14, Ncore = 10, Zeff = 4, local channel L = 2, 1 Ha = 27.2114 eV
block n a[bohr^-2] c[Ha bohr^(2-n)] term at r=1 bohr [Ha]
loc 1 5.168316 4.000000 0.022777
loc 2 3.933474 -14.818174 -0.290074
loc 3 8.861690 20.673264 0.002930
s-d 2 9.447023 14.832760 0.001171
s-d 2 2.553812 26.349664 2.049598
p-d 2 3.660001 7.621400 0.196118
p-d 2 1.903653 10.331583 1.539646
r[bohr] -Zeff/r U_loc dV_s dV_p V_s V_p V_d [Ha]
0.25 -16.00000 2.96525 30.68098 15.23569 17.64623 2.20094 -13.03475
0.50 -8.00000 -2.21733 15.31354 9.47169 5.09622 -0.74564 -10.21733
1.00 -4.00000 -0.26437 2.05077 1.73576 -2.21360 -2.52860 -4.26437
1.50 -2.66667 -0.00210 0.08419 0.14458 -2.58457 -2.52419 -2.66877
2.00 -2.00000 -0.00000 0.00096 0.00510 -1.99904 -1.99490 -2.00000
3.00 -1.33333 -0.00000 0.00000 0.00000 -1.33333 -1.33333 -1.33333
l=0: 1/r coef 0.0e+00 Ha bohr, V(0) 26.36425 Ha, slope 0.0e+00 Ha/bohr, Coulombic to 1e-4 Ha beyond 2.21 bohr
l=1: 1/r coef 0.0e+00 Ha bohr, V(0) 3.13481 Ha, slope 0.0e+00 Ha/bohr, Coulombic to 1e-4 Ha beyond 2.46 bohr
l=2: 1/r coef 0.0e+00 Ha bohr, V(0) -14.81817 Ha, slope 0.0e+00 Ha/bohr, Coulombic to 1e-4 Ha beyond 1.74 bohr
projector kernel, largest error 1.9e-15
ion basis: 24 exponents per l, 0.004*1.6^k, largest 198.1 bohr^-2
largest element between different (l,m) 1.8e-13 Ha; radial vs 3D element 2.8e-13 Ha
solver: hydrogenic error 6.4e-07 Ha; 3s step ratio (h=0.02,0.01,0.005 bohr) 4.0004
Si3+, R=40 bohr: h=0.01, h=0.005, extrapolated, Gaussian, difference [Ha]; level [eV]
3s -1.639799 -1.639791 -1.639788 -1.639788 2.7e-08 -44.621
4s -0.771481 -0.771475 -0.771473 -0.771473 1.8e-08 -20.993
3p -1.314644 -1.314639 -1.314637 -1.314637 5.0e-10 -35.773
4p -0.659615 -0.659611 -0.659610 -0.659610 9.3e-10 -17.949
3d -0.916152 -0.916149 -0.916148 -0.916148 2.7e-10 -24.930
4d -0.514814 -0.514811 -0.514810 -0.514810 4.5e-10 -14.009
4f -0.500291 -0.500291 -0.500290 -0.500290 1.0e-10 -13.614
5f -0.320240 -0.320240 -0.320239 -0.320239 3.0e-09 -8.714
hydrogenic 3d -0.888889 Ha, 4f -0.500000 Ha
4f first order -2.6739e-04 Ha, from coupling derivative (step 0.25) -2.6753e-04 Ha
4f second order -2.0656e-05 Ha, from coupling derivative -2.0670e-05 Ha
4f shift: first+second -2.8805e-04 Ha, grid -2.9043e-04 Ha, second/first 0.077
3s to 3p gap 0.325151 Ha = 8.848 eV
wrong (no -Zeff/r): lowest s 0.0032 Ha, error +1.6430 Ha
wrong (Z for Zeff): lowest s -28.1702 Ha, error -26.5304 Ha
wrong (no U_loc): lowest s -1.5935 Ha, error +0.0463 Ha
wrong (r^n for r^(n-2)): lowest s -5.6844 Ha, error -4.0446 Ha
wrong (no dV_s): lowest s -6.3457 Ha, error -4.7059 Ha
neutral Si LDA: h=0.02,0.01 bohr, R=30 bohr; basis s,p 20 exponents 0.01*1.6^k
quantity: grid, Gaussian, difference [Ha]; grid [eV]
3s -0.400128 -0.400128 1.5e-07 -10.888
3p -0.150950 -0.150950 7.2e-08 -4.108
E_total -3.705640 -3.705640 1.1e-07 -100.836
Hartree energy 2.892831 Ha, integral n(exc - vxc) 0.289347 Ha
all assertions hold
```
